# Why Pumping One Nitroxide Line Can Saturate More Than One Third: a program that tests the result

```python
"""
Effective saturation of a 14N nitroxide when ONE of its three EPR lines is pumped.
Result under test (hbar = 1, so that rates are energies):
    s = s_max * 2 W G / (1 + 2 W G),      s_max = 1 / (3 R G),
    G = 1/(3R) + a/(R+k+w) + b/(R+k+3w),
    (a, b) = (0, 2/3) for the centre line, (1/2, 1/6) for an outer line.
R: electron relaxation rate 1/T1e;  k = K n: electron-spin swap rate per radical,
n: radical concentration;  w: nitrogen hop rate between neighbouring m (= 1/T1N);
W: pump transition rate;  s: mean over lines of 1 - (polarization / equilibrium).
Internal energy unit: 1e-9 eV.  Line index 0, 1, 2 means m = +1, 0, -1.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import expm

UNIT = 1e-9                                        # eV per internal energy unit
HBAR = constants.hbar / constants.e                # eV s
R, w, K = 2.0, 1.0, 2.0e6                          # K in 1e-9 eV angstrom^3
n = 1.0e-6                                         # angstrom^-3
k = K * n
R2, spacing, drive = 4.0, 200.0, 10.0              # 1/T2, hyperfine spacing, omega_1
CENTRE, OUTER = 1, 0
FULL = 1e5 * R                                     # pump rate that saturates a line


def response(line, R, k, w):
    a, b = ((0, sp.Rational(2, 3)) if line == CENTRE
            else (sp.Rational(1, 2), sp.Rational(1, 6)))
    if not isinstance(R, sp.Basic):
        a, b = float(a), float(b)
    return 1 / (3 * R) + a / (R + k + w) + b / (R + k + 3 * w)


def ceiling(line, R, k, w):
    return 1 / (3 * R * response(line, R, k, w))


def saturation(line, R, k, w, W):
    x = 2 * W * response(line, R, k, w)
    return ceiling(line, R, k, w) * x / (1 + x)


# Nitrogen hop rates from the spin-1 ladder operators, in units of w
I_plus = np.diag([np.sqrt(2.0), np.sqrt(2.0)], 1)
hop = (np.abs(I_plus)**2 + np.abs(I_plus.T)**2) / 2
hop_generator = hop - np.diag(hop.sum(axis=0))
m_values = np.array([1.0, 0.0, -1.0])
start = np.array([0.5, 0.3, 0.2])
t_test = 0.7
later = expm(w * hop_generator * t_test) @ start
assert abs(m_values @ later - np.exp(-w * t_test) * (m_values @ start)) < 1e-12

# Explicit pair swaps: state index 2*m + spin; a radical in state "own" meets a
# partner of opposite electron spin and takes over the partner's electron spin
swap = np.zeros((6, 6, 6))
for m in range(3):
    for spin in range(2):
        for partner_m in range(3):
            own, partner = 2 * m + spin, 2 * partner_m + 1 - spin
            swap[own, own, partner] -= 1
            swap[2 * m + 1 - spin, own, partner] += 1


def exchange_change(y, k):
    return k * (swap @ y) @ y


def kinetic_saturation(line, k, w, W, P0=0.1):
    """Steady line saturations from the nonlinear kinetics of six populations,
    reached by linearly implicit time steps of growing length.
    P0 is an enlarged equilibrium electron polarization, for numerical accuracy."""
    linear = w * np.kron(hop_generator, np.eye(2))
    for m in range(3):
        pump = W if m == line else 0.0
        leave, enter = R * (1 - P0) / 2 + pump, R * (1 + P0) / 2 + pump
        linear[2*m:2*m+2, 2*m:2*m+2] += np.array([[-leave, enter], [leave, -enter]])
    nuclear = start if w > 0 else np.ones(3) / 3
    y = np.kron(nuclear, [(1 + P0) / 2, (1 - P0) / 2])
    step = 0.05
    for _ in range(30):
        change = linear @ y + exchange_change(y, k)
        jacobian = linear + k * (swap @ y + np.einsum("abc,b->ac", swap, y))
        y = y + np.linalg.solve(np.eye(6) / step - jacobian, change)
        step = min(2 * step, 1000.0)
    assert np.max(np.abs(linear @ y + exchange_change(y, k))) < 1e-8
    p = y.reshape(3, 2)
    assert np.allclose(p.sum(axis=1), 1 / 3, atol=1e-6)
    return 1 - (p[:, 0] - p[:, 1]) / (P0 / 3)


# Quantum encounter of two radicals under J S1.S2: populations after the encounter
rng = np.random.default_rng(4)
p6 = rng.random((3, 2))
p6 /= p6.sum()
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
spins = [np.kron(np.eye(3), s / 2) for s in pauli]
H_exchange = sum(np.kron(S, S) for S in spins)
for angle in (0.4, 1.7, 3.0):
    U = expm(-1j * angle * H_exchange)
    rho = U @ np.diag(np.kron(p6.ravel(), p6.ravel())) @ U.conj().T
    after = np.real(np.diag(rho)).reshape(6, 6).sum(axis=1).reshape(3, 2)
    q = np.sin(angle / 2)**2
    expected = (1 - q) * p6 + q * np.outer(p6.sum(axis=1), p6.sum(axis=0))
    assert np.allclose(after, expected, atol=1e-12)

# Exchange conserves the nitrogen populations and the total electron polarization
p_change = exchange_change(p6.ravel(), k).reshape(3, 2)
assert np.max(np.abs(p_change)) > 1e-3
assert np.allclose(p_change.sum(axis=1), 0, atol=1e-13)
assert np.allclose(p_change.sum(axis=0), 0, atol=1e-13)

# Symbolic steady state of the linear three-line equations, as a polynomial identity:
# mean saturation = (sum of adjugate * pump) / (3 * determinant)
Rs, ks, ws, Ws = sp.symbols("R k w W", positive=True)
laplacian = sp.Matrix([[1, -1, 0], [-1, 2, -1], [0, -1, 1]])
for line in (CENTRE, OUTER):
    pump_vector = sp.zeros(3, 1)
    pump_vector[line] = 2 * Ws
    matrix = (Rs * sp.eye(3) + ks * (sp.eye(3) - sp.ones(3, 3) / 3)
              + ws * laplacian + sp.diag(*pump_vector))
    determinant = matrix.det(method="berkowitz")
    solved = sum(matrix.adjugate() * pump_vector)
    top, bottom = sp.fraction(sp.cancel(saturation(line, Rs, ks, ws, Ws)))
    assert sp.expand(3 * determinant * top - solved * bottom) == 0
centre_formula = (Rs + ks + 3 * ws) / (3 * Rs + ks + 3 * ws)
assert sp.cancel(ceiling(CENTRE, Rs, ks, ws) - centre_formula) == 0

# Nonlinear kinetics against the formula, with each mixing process on and off
full_lines = {}
for line in (CENTRE, OUTER):
    for kk, ww in ((0.0, 0.0), (k, 0.0), (0.0, w), (k, w)):
        for W in (0.01, 3.0, FULL):
            s_lines = kinetic_saturation(line, kk, ww, W)
            assert abs(s_lines.mean() - saturation(line, R, kk, ww, W)) < 1e-6
        full_lines[line, kk > 0, ww > 0] = s_lines
        if kk + ww > 0:
            assert s_lines.mean() > 1 / 3 + 0.05
        else:
            assert abs(s_lines.mean() - 1 / 3) < 1e-4
assert full_lines[CENTRE, True, True].mean() > full_lines[OUTER, True, True].mean()

# Pump rate at which the mean saturation passes one third
threshold = {}
for line in (CENTRE, OUTER):
    threshold[line] = R / (1 - R * response(line, R, k, w)) / 2
    assert abs(kinetic_saturation(line, k, w, threshold[line]).mean() - 1 / 3) < 1e-6

# Concentration that lifts the centre-line ceiling to a chosen target
target = 0.8
n_target = (2 * R * (1 / (1 - target) - 1.5) - 3 * w) / K
assert abs(kinetic_saturation(CENTRE, K * n_target, w, FULL).mean() - target) < 1e-4


def bloch_saturation(line, spacing, drive):
    """All three lines driven; exchange transfers all magnetization components.
    Simplified: nitrogen hops act on M_z only, and all lines share one 1/T2."""
    A = np.kron(k * (np.ones((3, 3)) / 3 - np.eye(3)), np.eye(3))
    A += np.kron(w * hop_generator, np.diag([0.0, 0.0, 1.0]))
    for i in range(3):
        offset = (i - line) * spacing
        A[3*i:3*i+3, 3*i:3*i+3] += np.array(
            [[-R2, -offset, 0], [offset, -R2, drive], [0, -drive, -R]])
    source = np.tile([0.0, 0.0, R], 3)
    return 1 - np.linalg.solve(A, -source)[2::3].mean()


W_drive = drive**2 / (2 * (R2 + 2 * k / 3))
bloch, rate = {}, {}
for line in (CENTRE, OUTER):
    bloch[line] = bloch_saturation(line, spacing, drive)
    rate[line] = saturation(line, R, k, w, W_drive)
    assert abs(bloch[line] - rate[line]) < 0.01    # residual direct drive of neighbours
error_1 = bloch[CENTRE] - rate[CENTRE]
error_2 = bloch_saturation(CENTRE, 2 * spacing, drive) - rate[CENTRE]
assert 3.5 < error_1 / error_2 < 4.5
strong = 10 * drive
bloch_strong = bloch_saturation(CENTRE, spacing, strong)
assert bloch_strong > ceiling(CENTRE, R, k, w) + 0.02

print(f"electron relaxation rate R = {R*UNIT:.3e} eV")
print(f"nitrogen hop rate w = {w*UNIT:.3e} eV")
print(f"exchange constant K = {K*UNIT:.3e} eV angstrom^3")
print(f"radical concentration n = {n:.3e} angstrom^-3")
print(f"exchange rate k = K n = {k*UNIT:.3e} eV")
print(f"ratios k/R = {k/R:.3f}, w/R = {w/R:.3f} (no unit)")
print("Ceilings s_max (no unit): centre line, outer line")
for name, kk, ww in (("no mixing", 0, 0), ("exchange only", k, 0),
                     ("nitrogen hops only", 0, w), ("both", k, w)):
    print(f"  {name}: {ceiling(CENTRE, R, kk, ww):.4f}, {ceiling(OUTER, R, kk, ww):.4f}")
print("Line saturations m=+1,0,-1 at full pumping, both processes (no unit)")
for name, line in (("centre pumped", CENTRE), ("m=+1 pumped", OUTER)):
    print(f"  {name}: " + ", ".join(f"{x:.4f}" for x in full_lines[line, True, True]))
print("Ceilings against concentration: n (angstrom^-3), centre, outer")
for nn in (0.0, 3e-7, 1e-6, 3e-6, 1e-5):
    print(f"  {nn:.1e}: {ceiling(CENTRE, R, K*nn, w):.4f}, {ceiling(OUTER, R, K*nn, w):.4f}")
for name, line in (("centre", CENTRE), ("outer", OUTER)):
    print(f"response G, {name} line = {response(line, R, k, w)/UNIT:.4e} eV^-1")
    print(f"threshold W for s = 1/3, {name} line = {threshold[line]*UNIT:.4e} eV"
          f" = {threshold[line]*UNIT/HBAR:.3e} s^-1")
weak = 0.01
print(f"weak pump W = {weak*UNIT:.2e} eV: centre s without mixing = "
      f"{saturation(CENTRE, R, 0, 0, weak):.6f}, with both = "
      f"{saturation(CENTRE, R, k, w, weak):.6f}")
millimolar = n_target * 1e30 / constants.N_A       # mol/m^3 equals mmol/L
print(f"concentration for centre s_max = {target}: {n_target:.3e} angstrom^-3"
      f" = {millimolar:.2f} mmol/L")
print(f"transverse rate 1/T2 without exchange = {R2*UNIT:.3e} eV")
print(f"hyperfine spacing = {spacing*UNIT:.3e} eV")
print(f"drive omega_1 = {drive*UNIT:.3e} eV, pump rate W = {W_drive*UNIT:.4e} eV")
for name, line in (("centre", CENTRE), ("outer", OUTER)):
    print(f"s at this drive, {name}: rate formula {rate[line]:.4f}, Bloch {bloch[line]:.4f}")
print(f"Bloch minus formula, centre: {error_1:.2e}; at doubled spacing: {error_2:.2e}")
print(f"strong drive omega_1 = {strong*UNIT:.3e} eV: centre Bloch s = {bloch_strong:.4f}")
print("no test failed")
```

It prints:

```
electron relaxation rate R = 2.000e-09 eV
nitrogen hop rate w = 1.000e-09 eV
exchange constant K = 2.000e-03 eV angstrom^3
radical concentration n = 1.000e-06 angstrom^-3
exchange rate k = K n = 2.000e-09 eV
ratios k/R = 1.000, w/R = 0.500 (no unit)
Ceilings s_max (no unit): centre line, outer line
  no mixing: 0.3333, 0.3333
  exchange only: 0.5000, 0.5000
  nitrogen hops only: 0.5556, 0.4545
  both: 0.6364, 0.5738
Line saturations m=+1,0,-1 at full pumping, both processes (no unit)
  centre pumped: 0.4545, 1.0000, 0.4545
  m=+1 pumped: 1.0000, 0.4098, 0.3115
Ceilings against concentration: n (angstrom^-3), centre, outer
  0.0e+00: 0.5556, 0.4545
  3.0e-07: 0.5833, 0.4970
  1.0e-06: 0.6364, 0.5738
  3.0e-06: 0.7333, 0.7021
  1.0e-05: 0.8621, 0.8544
response G, centre line = 2.6190e+08 eV^-1
threshold W for s = 1/3, centre line = 2.1000e-09 eV = 3.190e+06 s^-1
response G, outer line = 2.9048e+08 eV^-1
threshold W for s = 1/3, outer line = 2.3864e-09 eV = 3.626e+06 s^-1
weak pump W = 1.00e-11 eV: centre s without mixing = 0.003300, with both = 0.003316
concentration for centre s_max = 0.8: 5.500e-06 angstrom^-3 = 9.13 mmol/L
transverse rate 1/T2 without exchange = 4.000e-09 eV
hyperfine spacing = 2.000e-07 eV
drive omega_1 = 1.000e-08 eV, pump rate W = 9.3750e-09 eV
s at this drive, centre: rate formula 0.5287, Bloch 0.5308
s at this drive, outer: rate formula 0.4848, Bloch 0.4859
Bloch minus formula, centre: 2.06e-03; at doubled spacing: 5.17e-04
strong drive omega_1 = 1.000e-07 eV: centre Bloch s = 0.7410
no test failed
```
